# Why a trap-level shift divides equally between capture and emission barriers

**Question.** A trap in an oxide film captures an electron from a nearby metal electrode and later gives it back. The current through the film then switches between two values, with one mean waiting time for capture and another for emission. A small change of voltage moves the trap level. If the lattice around the trap responds strongly and linearly to the captured charge, and if the filled and empty states have nearly the same energy, why does each of the two activation barriers take half of the shift?

**Answer.**

## The mechanism: one crossing, two slopes

The electron can change places when the lattice has distorted so far that the filled and empty states have the same energy. Let $q$ measure the distortion, with $q=0$ the relaxed shape of the empty trap and $q=1$ that of the filled trap. The energies of the two states are

$$
U_0(q)=Rq^2,\qquad U_1(q)=D+R(q-1)^2 .
$$

Here $R$ is the relaxation energy: the energy released when the lattice relaxes after a sudden capture at $q=0$. The offset $D$ is the energy of the relaxed filled trap minus that of the relaxed empty trap with its electron at the Fermi level of the metal. Degeneracy means $D=0$. The coupling is called linear because the difference

$$
U_1-U_0=D+R-2Rq
$$

is linear in $q$. The captured charge displaces the parabola without changing its curvature.

Between the two minima, $U_0$ rises with $q$ and $U_1$ falls. Call the magnitudes of their slopes at the crossing $s_0$ and $s_1$. Now lift the whole filled curve by $dD$. The crossing moves by some $dq$, and the two curves must still meet there:

$$
s_0\,dq=dD-s_1\,dq
\quad\Longrightarrow\quad
dq=\frac{dD}{s_0+s_1}.
$$

The capture barrier $B_c$ is the height of the crossing above the empty minimum, which has not moved. The emission barrier $B_e$ is its height above the filled minimum, which has risen by $dD$. Therefore

$$
dB_c=s_0\,dq=\frac{s_0}{s_0+s_1}\,dD,
\qquad
dB_e=dB_c-dD=-\frac{s_1}{s_0+s_1}\,dD .
$$

The crossing rises by less than the filled minimum does. Capture becomes harder and emission easier. The equal division thus refers to sizes, not signs: one barrier goes up by half of the shift and the other goes down by half. Their difference changes by the full shift, because $B_c-B_e=D$.

At $D=0$ two parabolas of equal curvature are mirror images about $q=1/2$. They cross at the mirror line, where $s_0=s_1$, and both fractions are one half. Linear coupling supplies this symmetry. The strength of the coupling has another role, which appears once $D$ is not zero.

## The barriers away from degeneracy

Setting $U_1=U_0$ gives the crossing point

$$
q_*=\frac{R+D}{2R}.
$$

The barriers follow by substitution:

$$
B_c=Rq_*^2=\frac{(R+D)^2}{4R},
$$

$$
B_e=B_c-D=\frac{(R+D)^2-4RD}{4R}=\frac{(R-D)^2}{4R}.
$$

The crossing lies between the minima if $|D|<R$. Differentiation gives

$$
\frac{dB_c}{dD}=\frac12+\frac{D}{2R}\equiv a,
\qquad
\frac{dB_e}{dD}=-\left(\frac12-\frac{D}{2R}\right).
$$

I call $a$ the capture share. It differs from one half by $D/2R$, so the division is nearly equal as long as $|D|\ll R$. This is what strong coupling contributes: a large $R$ makes the range of nearly equal division wide.

For a finite step from $D_i$ to $D_f$,

$$
B_c(D_i)-B_c(D_f)=\frac{2R(D_i-D_f)+D_i^2-D_f^2}{4R}.
$$

Since $D_i^2-D_f^2=(D_i-D_f)(D_i+D_f)$, division by $D_i-D_f$ gives the share of the whole step:

$$
\frac12+\frac{D_i+D_f}{4R}.
$$

A step centred on degeneracy divides equally whatever its size, provided both ends satisfy $|D|<R$.

The symmetry is lost if the captured charge also changes the vibration frequency. Let $r$ be the filled-state frequency divided by the empty-state frequency, so that $U_1=D+Rr^2(q-1)^2$. Here $R$ remains the coefficient in $U_0$, while the energy released after a sudden capture becomes $Rr^2$. At $D=0$ the crossing condition is $q_*=r(1-q_*)$. The slopes are then

$$
s_0=2Rq_*,\qquad s_1=2Rr^2(1-q_*)=2Rr\,q_* ,
$$

and the capture share is $s_0/(s_0+s_1)=1/(1+r)$. For $r=0.9$ it is 0.526, even at degeneracy.

## Why the half survives a quantum lattice

A real lattice can pass from one curve to the other below their crossing. The height of the crossing then no longer fixes the rate, so the equal division needs an argument that does not use it.

Assume weak electronic coupling $V$, a lattice in thermal equilibrium, and a metal with constant density of states $\rho$ around the Fermi level. Define the tunnelling width $\Gamma=2\pi V^2\rho$, and count one spin state. Let $E_m$ be the vibrational energies of the empty trap and $E'_n$ those of the filled trap, each measured from its own minimum. An electron captured from energy $\varepsilon$, relative to the Fermi level, must satisfy

$$
\varepsilon+E_m=D+E'_n .
$$

Fermi's golden rule, summed over the metal electrons, gives

$$
k_c(D)=\frac{\Gamma}{\hbar}\sum_{m,n}p_m\,|\langle m|n'\rangle|^2 f(\varepsilon_{mn}),
\qquad \varepsilon_{mn}=D+E'_n-E_m ,
$$

where $p_m=e^{-E_m/kT}/Z$ and $f(\varepsilon)=1/(e^{\varepsilon/kT}+1)$. For emission the lattice starts in the filled state and the metal level must be empty:

$$
k_e(D)=\frac{\Gamma}{\hbar}\sum_{m,n}p'_n\,|\langle m|n'\rangle|^2\,[1-f(\varepsilon_{mn})].
$$

Two relations connect these rates.

The first is the mirror relation. Reflection about $q=1/2$ exchanges the two oscillators, so $E'_n=E_n$ and $|\langle m|n'\rangle|^2=|\langle n|m'\rangle|^2$. Also $1-f(\varepsilon)=f(-\varepsilon)$, and $-\varepsilon_{mn}=-D+E_m-E_n$. Exchanging the names $m$ and $n$ turns the emission sum into the capture sum with $-D$ in place of $D$:

$$
k_e(D)=k_c(-D).
$$

The second is detailed balance. Since $1-f(\varepsilon)=e^{\varepsilon/kT}f(\varepsilon)$, and equal frequencies give equal partition functions,

$$
p'_n[1-f(\varepsilon_{mn})]
=\frac{e^{-E'_n/kT}}{Z}\,e^{(D+E'_n-E_m)/kT}f(\varepsilon_{mn})
=e^{D/kT}\,p_m f(\varepsilon_{mn}).
$$

This holds term by term, hence $k_e(D)=e^{D/kT}k_c(D)$. Combining the two relations gives

$$
k_c(-D)=e^{D/kT}k_c(D).
$$

Now define $h(D)=e^{D/2kT}k_c(D)$. Then

$$
h(-D)=e^{-D/2kT}k_c(-D)=e^{D/2kT}k_c(D)=h(D).
$$

So $h$ is even, and

$$
k_c(D)=e^{-D/2kT}h(D),\qquad k_e(D)=e^{D/2kT}h(D).
$$

An even smooth function has zero slope at the origin. The quantity $-kT\,d\ln k_c/dD$, which is the capture share defined through the rate, is therefore exactly one half at $D=0$ within this model, at any temperature. With several linearly coupled modes the same proof applies, with all coordinates reflected together about the midpoint between the two relaxed shapes.

The result also holds for the activation energy read from an Arrhenius plot. With $\beta=1/kT$, and with $D$ and $\Gamma$ independent of temperature,

$$
E_{a,c}=-\frac{\partial\ln k_c}{\partial\beta}=\frac D2-\frac{\partial\ln h}{\partial\beta}.
$$

The last term is even in $D$, so the slope at $D=0$ is again one half. For emission it is minus one half.

## What strong coupling does to the rate

The classical lattice limit shows the role of $R$ explicitly. In the empty state $q$ has a Gaussian distribution with variance $kT/2R$. The energy $U_1-U_0=D+R-2Rq$ needed for capture is then Gaussian too, with mean $D+R$ and variance $4R^2(kT/2R)=2RkT$. Hence

$$
k_c=\frac{\Gamma}{\hbar}\int d\varepsilon\,
\frac{f(\varepsilon)}{\sqrt{4\pi RkT}}
\exp\left[-\frac{(R+D-\varepsilon)^2}{4RkT}\right].
$$

Expanding the square in the exponent gives

$$
-\frac{B_c}{kT}+\frac{a\varepsilon}{kT}-\frac{\varepsilon^2}{4RkT}.
$$

Energies of a few $kT$ dominate if $a$ is not close to 0 or 1. For $kT\ll R$ the last term is then small and can be dropped. The remaining integral is $\int e^{a\varepsilon/kT}f(\varepsilon)\,d\varepsilon=\pi kT/\sin\pi a$, so

$$
k_c\simeq\frac{\Gamma}{\hbar}\,\frac{\pi kT}{\sin\pi a}\,
\frac{e^{-B_c/kT}}{\sqrt{4\pi RkT}} .
$$

For $R=1.19$ eV, $T=300$ K and a slow lattice with phonon energy 0.01 eV, the full quantum sum differs from this formula by $-1\%$ of the formula's value at $D=0$, and by $-2.8\%$ at $D=0.3$ eV. These differences are small partly because two errors oppose each other: the dropped term lowers the true rate, and the remaining quantum motion of the lattice raises it. Each error alone is larger than their sum.

Without any lattice coupling the only term left is $k_c=(\Gamma/\hbar)f(D)$. Its share is

$$
-kT\frac{d\ln f}{dD}=1-f(D).
$$

This is also one half at $D=0$, but for positive $D$ it approaches one within a few $kT$. At 300 K and $D=0.1$ eV it is 0.98. With phonon energy 0.07 eV, a weakly coupled trap of Huang-Rhys factor $S=0.05$ has a share of 0.97 there, and a strongly coupled one with $S=17$ has 0.556. The Huang-Rhys factor is $R$ divided by the phonon energy. Strong coupling does not create the half at degeneracy. If the lattice moves nearly classically, it widens the region around it from the scale $kT$ to the scale $R$. This widening can fail when $kT$ is far below the phonon energy. A lattice with a single phonon energy exchanges energy only in whole phonons, and a cold Fermi edge is too sharp to blur these steps. The share then varies strongly with $D$, even for $|D|\ll R$. At 100 K the trap with $S=17$ has a share of 0.46 at $D=0.05$ eV and 0.90 at $D=0.1$ eV.

The opposite end of the range shows how the equal division is lost. Suppose that $D$ exceeds $R$ by much more than both $kT$ and the spread of $U_1-U_0$ caused by lattice motion. This spread is $\sqrt{2RkT}$ for a classical lattice and larger for a quantum one, because of zero-point motion. The relaxed filled trap can emit at once into an empty metal state near $\varepsilon=D-R$. Emission then needs no activation and $k_e\simeq\Gamma/\hbar$. Detailed balance gives $k_c\simeq(\Gamma/\hbar)e^{-D/kT}$, so capture takes the whole shift.

## The numbers for a trap in an oxide film

Take $S=17$ and a phonon energy of 0.07 eV, so $R=17\times0.07=1.19$ eV. The trap lies 2 nm from the near electrode in an 8 nm film at 300 K, where $kT=0.02585$ eV. At zero field $D=0.05$ eV. With like electrodes no steady current flows then, so this case serves only as a reference for the waiting times. A field of 0.25 MV/cm, or 0.025 V/nm, is applied in the direction that lowers the electron's energy away from the near electrode. It lowers $D$ by $0.025\times2=0.05$ eV and brings the trap to degeneracy.

The classical barriers at zero field are

$$
B_c=\frac{(1.24)^2}{4.76}=0.3230\ \text{eV},\qquad
B_e=\frac{(1.14)^2}{4.76}=0.2730\ \text{eV}.
$$

With the field both equal $R/4=0.2975$ eV. The capture barrier has fallen by 0.0255 eV and the emission barrier has risen by 0.0245 eV. The capture share of the step is

$$
\frac12+\frac{0.05+0}{4\times1.19}=0.5105 .
$$

The quantum rates give 0.515. The mean capture time becomes shorter by a factor of 2.71 and the mean emission time longer by 2.55. The ratio of emission to capture time grows by the product, $e^{0.05/0.02585}=6.92$, which contains the full level shift.

At 300 K the quantum lattice changes the barrier heights more than it changes their division. At degeneracy the Arrhenius energy is 0.198 eV, well below 0.2975 eV. The classical rate, which varies as $T^{1/2}e^{-B_c/kT}$, would give $0.2975+kT/2\simeq0.31$ eV. The reduction therefore comes from the quantum motion of the lattice, whose phonon energy exceeds $kT$ here. It acts equally on both directions at $D=0$.

Over the finite step, the Arrhenius energy for capture falls from 0.225 to 0.198 eV, and that for emission rises from 0.175 to 0.198 eV. The changes are 0.027 and 0.023 eV, less equal than those deduced from the rates at 300 K. The two measures treat the even part differently: one uses $kT\ln h$, the other $\partial\ln h/\partial\beta$. They agree if the $D$-dependent part of $\ln h$ is proportional to $\beta$, which need not hold for a quantum lattice.

## Where a real film departs from the model

The parameters are meant as rough values for an oxygen-vacancy trap in HfO$_2$ between metal electrodes. The field is low for such a film, about 6% of an assumed rough breakdown field of 4 MV/cm. With a band offset of 2 eV, a tunnelling mass of 0.2 electron masses and a width prefactor of 1 eV, all rough assumptions, $\Gamma$ is about $2.6\times10^{-6}$ eV. This is far below $kT$, as weak coupling requires. The capture time at degeneracy is then of order 40 µs, but it changes steeply with trap depth and relaxation energy and is no prediction for a given device.

At 300 K the assumption that matters most among those sized here is a tunnelling width independent of field. The field also lowers the electronic tunnel barrier. If the width is taken at the Fermi level for all electrons, this multiplies both rates by 1.085. Capture gains and emission is slowed less, so the share read from the capture time rises from 0.515 to 0.557. This is no failure of the equal division of the lattice barriers: a common factor has been counted as part of one of them. It cancels in the ratio of the two times.

Smaller effects shift the share at $D=0$. Electrons of higher energy tunnel more easily, which breaks the symmetry between filled and empty metal states and gives 0.488. A filled state with a frequency lower by 10% gives 0.521. Temperature does not change the half at $D=0$ in the symmetric model, but it does change the share of a step that is not centred there. With the same step in $D$ and a constant width, that share is 0.511 at 400 K, 0.515 at 300 K and 0.73 at 100 K. The value at 100 K is for a single phonon energy of 0.07 eV. If the same $R$ is spread in equal parts over many closely spaced modes from 0.02 to 0.08 eV, the share at 100 K is 0.529. How equal the division stays in a cold film thus depends on its phonon spectrum. The same spread raises the Arrhenius energy at degeneracy and 300 K from 0.198 to 0.243 eV.

The far electrode, 6 nm from the trap, receives less than $10^{-9}$ of the emission rate to the near one, so a single Fermi level controls the trap here. The example fixes waiting times, not the size of the switching current. With the same rough barrier parameters, direct tunnelling through an intact 8 nm film at 0.2 V is only of order $10^{-14}$ A/cm$^2$, too small to measure. A visible switching current needs a thinner film or a local conducting path near the trap. Near such a path the level shift is set by the local potential, not by the uniform field times the distance. If both electrodes exchanged electrons with it at comparable rates under bias, the detailed-balance step would fail. The numerical output follows. It does not list the values at 100 K or those for the spread phonon spectrum.

## Computed values

```
Huang-Rhys factor: 17
phonon energy: 0.07 eV
relaxation energy R: 1.19 eV
temperature: 300 K
thermal energy kT: 0.02585 eV
trap distance from near electrode: 2 nm
film thickness: 8 nm
applied field: 0.25 MV/cm
D at zero field: 0.05 eV
lowering of D by the field: 0.05 eV
D with field: 0.0000 eV
classical capture barrier, zero field: 0.32303 eV
classical emission barrier, zero field: 0.27303 eV
classical barrier with field, both directions: 0.2975 eV
fall of capture barrier: 0.02553 eV
rise of emission barrier: 0.02447 eV
classical capture share of the step: 0.5105
quantum capture share of the step: 0.5151
capture time shortened by factor: 2.708
emission time lengthened by factor: 2.554
change factor of emission/capture time ratio: 6.918
Arrhenius capture energy, zero field: 0.2251 eV
Arrhenius emission energy, zero field: 0.1751 eV
Arrhenius energy with field, both directions: 0.1982 eV
quantum local capture share at D=0: 0.5
two-mode local capture share at D=0: 0.5
local share at D=0.1 eV, S=17: 0.556
local share at D=0.1 eV, S=0.05: 0.9707
local share at D=0.1 eV, no lattice coupling: 0.9795
classical local share at D=0.1 eV: 0.542
classical local share at D=0.5 eV: 0.7101
slow-lattice phonon energy: 0.01 eV
slow-lattice share at D=0.1 eV: 0.5385
rate-formula error at D=0, slow lattice: -1 %
rate-formula error at D=0.3 eV, slow lattice: -2.8 %
filled/empty frequency ratio in softening test: 0.9
softened filled state, classical share at D=0: 0.5263
softened filled state, slow-lattice share: 0.5257
softened filled state, share at 0.07 eV phonon: 0.521
assumed band offset: 2 eV
assumed tunnelling mass: 0.2 electron masses
assumed prefactor of tunnelling width: 1 eV
estimated tunnelling width Gamma: 2.6e-06 eV
rough capture time with field: 40 us
tunnel-rate gain factor from field: 1.085
capture-time share including tunnel gain: 0.5572
share at D=0 with energy-dependent tunnelling: 0.4881
far/near electrode emission ratio: 5.6e-10
quantum capture share of the step at 400 K: 0.5114
assumed rough breakdown field: 4 MV/cm
applied/breakdown field: 0.0625
```
